# Debugging a numerical check: Voltage Division in a Floating Crossbar of Power-Law Cells

```python
# Result under test: in an N x N crossbar with V on one word line, 0 on one bit
# line and all other lines floating, identical cells I = k sgn(v)|v|^n give each
# doubly unselected cell the share u = 1/(1 + 2 (N-1)^(1/n)) of V.
# Symbols: m = N-1; half share = voltage of a half-selected cell / V;
# sneak ratio = current through all unselected paths / selected-cell current.
# The solver uses voltages in units of V and currents in units of k V^n.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def share(N, n, rho=1.0):
    return 1.0 / (1.0 + 2.0 * (rho * (N - 1)) ** (1.0 / n))


def sneak_ratio(N, n):
    return (N - 1) ** 2 * share(N, n) ** n


def cell_voltages(x, N):
    word = np.concatenate(([1.0], x[:N - 1]))
    bit = np.concatenate(([0.0], x[N - 1:]))
    return word[:, None] - bit[None, :]


def line_matrix(g):
    # nodal matrix of the floating lines for cell conductances g
    return np.block([[np.diag(g[1:, :].sum(axis=1)), -g[1:, 1:]],
                     [-g[1:, 1:].T, np.diag(g[:, 1:].sum(axis=0))]])


def net_outflow(current):
    return np.concatenate((current[1:, :].sum(axis=1),
                           -current[:, 1:].sum(axis=0)))


def solve_array(K, n, reverse=1.0, leak=0.0, start=None, seed=0):
    # Kirchhoff's current law on every floating line, no symmetry assumed;
    # damped Newton descent on the convex co-content of the network
    N = K.shape[0]
    if start is None:
        x = np.random.default_rng(seed).random(2 * N - 2)
    else:
        x = start.copy()

    def evaluate(y):
        D = cell_voltages(y, N)
        A = np.abs(D)
        S = K * np.where(D < 0, reverse, 1.0)
        content = S * A ** (n + 1) / (n + 1) + leak * D ** 2 / 2
        content[0, 0] = 0.0
        current = S * np.sign(D) * A ** n + leak * D
        slope = n * S * A ** (n - 1) + leak
        return content.sum(), current, slope

    energy, current, slope = evaluate(x)
    for _ in range(400):
        step = -np.linalg.solve(line_matrix(slope), net_outflow(current))
        t = 1.0
        while t > 1e-12:
            trial = evaluate(x + t * step)
            if trial[0] <= energy * (1 + 1e-12):
                break
            t *= 0.5
        x = x + t * step
        energy, current, slope = trial
        if np.max(np.abs(step)) < 1e-10:
            return x, cell_voltages(x, N), current
    raise AssertionError("network solver did not converge")


# Random, unsymmetric starts must all reach the predicted state
worst_start = 0.0
for N_test in (2, 5, 12):
    for n_test in (1.0, 3.0, 6.0):
        for seed in (1, 2):
            _, D, _ = solve_array(np.ones((N_test, N_test)), n_test, seed=seed)
            error = np.max(np.abs(-D[1:, 1:] - share(N_test, n_test)))
            worst_start = max(worst_start, error)
assert worst_start < 1e-8

# Worked example: rough values for a nonlinear oxide resistive-memory cell
N, n = 64, 6.0
m = N - 1
V, I_sel = 1.5, 10e-6
thickness, side, eps_r = 10e-9, 20e-9, 25.0
wire_segment = 5.0
ones = np.ones((N, N))

print(f"Inputs: N = {N}, n = {n:.0f}, V = {V:.2f} V, selected current = {I_sel*1e6:.1f} uA")
print(f"Film {thickness*1e9:.0f} nm, cell side {side*1e9:.0f} nm, "
      f"rel. permittivity {eps_r:.0f}, wire {wire_segment:.0f} ohm per cell")
print(f"Largest share error, full network from random starts: {worst_start:.1e}")
print("Table for N = 64: n, unselected share, half share, sneak ratio")
x = None
states = {}
for n_row in (1.0, 2.0, 6.0, 10.0, 20.0, 40.0):
    x, D, current = solve_array(ones, n_row, start=x)
    states[n_row] = (x, D, current)
    u_row = share(N, n_row)
    h_row = m ** (1 / n_row) * u_row
    sneak = current[0, 1:].sum()
    power = current * D
    block_fraction = power[1:, 1:].sum() / (power.sum() - power[0, 0])
    assert np.max(np.abs(-D[1:, 1:] - u_row)) < 1e-8
    assert np.max(np.abs(D[0, 1:] - h_row)) < 1e-8
    assert np.max(np.abs(D[1:, 0] - h_row)) < 1e-8
    assert abs(sneak / sneak_ratio(N, n_row) - 1) < 1e-6
    assert abs(block_fraction - u_row) < 1e-7
    print(f"  {n_row:3.0f}  {-D[1:, 1:].mean():.5f}  {D[0, 1:].mean():.5f}  {sneak:.3e}")

# Limits
linear_D, linear_I = states[1.0][1], states[1.0][2]
assert abs(-linear_D[1, 1] - 1 / (2 * N - 1)) < 1e-10
assert abs(linear_I[0, 1:].sum() - m ** 2 / (2 * m + 1)) < 1e-8
assert abs(share(N, 1e6) - 1 / 3) < 1e-5
big_n = 1e4
log_ratio = 2 * np.log(m) + big_n * np.log(share(N, big_n))
log_limit = 4 / 3 * np.log(m) - big_n * np.log(3)
assert abs(log_ratio - log_limit) < 1e-3
assert share(1e60, n) < 1e-9
assert abs((1 - share(1e60, n)) / 2 - 0.5) < 1e-9
eps = 0.10
n_needed = np.log(m) / np.log((2 + eps) / (2 * (1 - eps)))
n_root = brentq(lambda q: share(N, q) - (1 - eps) / 3, 1, 1000)
assert abs(n_needed / n_root - 1) < 1e-8
limit_40 = m ** (4 / 3) * 3.0 ** (-40)
print(f"ln(N-1) = {np.log(m):.3f}; n for a share 10 % below 1/3: {n_needed:.1f}")
print(f"Sneak ratio at n = 40 from the limiting law: {limit_40:.3e}")

# Example in device units, taken from the full network solution
x6, D6, I6 = states[n]
u = -D6[1:, 1:].mean()
h = D6[0, 1:].mean()
print(f"(N-1)^(1/n) = {m**(1/n):.4f}")
print(f"Unselected cell: {u*V:.4f} V, {-I6[1:, 1:].mean()*I_sel*1e9:.3f} nA")
print(f"Half-selected cell: {h*V:.4f} V, {I6[0, 1:].mean()*I_sel*1e9:.2f} nA")
I_sneak = I6[0, 1:].sum() * I_sel
print(f"Total sneak current: {I_sneak*1e6:.3f} uA")
print(f"Current ratio of a cell at V and V/2: {2**n:.0f}")
for q in (1.0, 6.0, 10.0):
    size = 2
    while sneak_ratio(size + 1, q) <= 1:
        size += 1
    print(f"Largest N with sneak <= selected current, n = {q:.0f}: {size}")

# Neglected effects, sized for the same example
print("Neglected effects:")
for G in (0.1e-9, 1e-9, 10e-9):
    _, D, _ = solve_array(ones, n, leak=G * V / I_sel, start=x6)
    print(f"  ohmic leak {G*1e9:.1f} nS per cell: unselected share {-D[1:, 1:].mean():.4f}")
spread = np.log(2.0)
K = np.exp(spread * np.random.default_rng(7).standard_normal((N, N)))
_, D, _ = solve_array(K, n, start=x6)
U = -D[1:, 1:]
print(f"  lognormal k, one sigma = factor {np.exp(spread):.0f}: share mean {U.mean():.4f}, "
      f"min {U.min():.4f}, max {U.max():.4f}")
rho = 0.1
_, D, _ = solve_array(ones, n, reverse=rho, start=x6)
assert np.max(np.abs(-D[1:, 1:] - share(N, n, rho))) < 1e-8
K = ones.copy()
K[1:, 1:] = rho
_, D_data, _ = solve_array(K, n, start=x6)
assert np.max(np.abs(D_data[1:, 1:] - D[1:, 1:])) < 1e-8
print(f"  unselected prefactor times {rho:.1f}: share {-D[1:, 1:].mean():.4f}")
_, D, current = solve_array(ones, 5.0, start=x6)
print(f"  exponent lowered to 5: share {-D[1:, 1:].mean():.4f}, "
      f"sneak ratio {current[0, 1:].sum():.3f}")
drop = 2 * N * wire_segment * (I_sel + I_sneak)
print(f"  wire drop, upper estimate for both selected lines: {drop*1e3:.2f} mV "
      f"= {100*drop/V:.2f} % of V")
to_MV_cm = 1e-8
print(f"  field: selected {V/thickness*to_MV_cm:.2f} MV/cm, "
      f"unselected {u*V/thickness*to_MV_cm:.2f} MV/cm")
kT_q = const.k * 300 / const.e
print(f"  thermal voltage at 300 K: {kT_q*1e3:.2f} mV; unselected voltage is "
      f"{u*V/kT_q:.1f} times larger")

# Settling from the capacitive division to 99 % of the steady unselected share
C = eps_r * const.epsilon_0 * side ** 2 / thickness
half_start, half_end = m / (1 + 2 * m), (1 - 0.99 * u) / 2
settle = quad(lambda v: (1 + 2 * m) / (v ** n - m * (1 - 2 * v) ** n),
              half_end, half_start)[0]
inverse_C = np.linalg.inv(line_matrix(ones))


def line_rates(_, y):
    D = cell_voltages(y, N)
    return -inverse_C @ net_outflow(np.sign(D) * np.abs(D) ** n)


transient = solve_ivp(line_rates, (0, settle), states[1.0][0],
                      rtol=1e-8, atol=1e-10)
assert transient.success
D_end = cell_voltages(transient.y[:, -1], N)
assert np.max(np.abs(-D_end[1:, 1:] - 0.99 * u)) < 1e-5
print(f"  cell capacitance {C*1e18:.2f} aF; initial capacitive share {-linear_D[1, 1]:.5f}")
print(f"  settling time to 99 % of the steady share: {settle*C*V/I_sel*1e9:.2f} ns")
print("verified")
```

Output of this version:

```
Inputs: N = 64, n = 6, V = 1.50 V, selected current = 10.0 uA
Film 10 nm, cell side 20 nm, rel. permittivity 25, wire 5 ohm per cell
Largest share error, full network from random starts: 8.3e-17
Table for N = 64: n, unselected share, half share, sneak ratio
    1  0.00787  0.49606  3.125e+01
    2  0.05926  0.47037  1.394e+01
    6  0.20042  0.39979  2.572e-01
   10  0.24834  0.37583  3.542e-03
   20  0.28899  0.35551  6.551e-08
Traceback (most recent call last):
  File "check.py", line 110, in <module>
    assert abs(block_fraction - u_row) < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's power test, not in the physics. The sneak power was found by adding the power of all cells and then subtracting the selected cell's power, which is 1 in the units used. At n = 40 the sneak power is only about 1e-17, so it was lost in rounding. The selected cell is now left out before the sum is taken; the tested quantity, all cases and all tolerances are unchanged.

The change:

```diff
@@ -102,6 +102,8 @@
     h_row = m ** (1 / n_row) * u_row
     sneak = current[0, 1:].sum()
-    power = current * D
-    block_fraction = power[1:, 1:].sum() / (power.sum() - power[0, 0])
+    # the selected cell is removed before summing: its power would swamp the rest
+    sneak_power = current * D
+    sneak_power[0, 0] = 0.0
+    block_fraction = sneak_power[1:, 1:].sum() / sneak_power.sum()
     assert np.max(np.abs(-D[1:, 1:] - u_row)) < 1e-8
     assert np.max(np.abs(D[0, 1:] - h_row)) < 1e-8
```

Output now:

```
Inputs: N = 64, n = 6, V = 1.50 V, selected current = 10.0 uA
Film 10 nm, cell side 20 nm, rel. permittivity 25, wire 5 ohm per cell
Largest share error, full network from random starts: 8.3e-17
Table for N = 64: n, unselected share, half share, sneak ratio
    1  0.00787  0.49606  3.125e+01
    2  0.05926  0.47037  1.394e+01
    6  0.20042  0.39979  2.572e-01
   10  0.24834  0.37583  3.542e-03
   20  0.28899  0.35551  6.551e-08
   40  0.31073  0.34464  1.967e-17
ln(N-1) = 4.143; n for a share 10 % below 1/3: 26.9
Sneak ratio at n = 40 from the limiting law: 2.062e-17
(N-1)^(1/n) = 1.9948
Unselected cell: 0.3006 V, 0.648 nA
Half-selected cell: 0.5997 V, 40.83 nA
Total sneak current: 2.572 uA
Current ratio of a cell at V and V/2: 64
Largest N with sneak <= selected current, n = 1: 3
Largest N with sneak <= selected current, n = 6: 198
Largest N with sneak <= selected current, n = 10: 6726
Neglected effects:
  ohmic leak 0.1 nS per cell: unselected share 0.1992
  ohmic leak 1.0 nS per cell: unselected share 0.1879
  ohmic leak 10.0 nS per cell: unselected share 0.0965
  lognormal k, one sigma = factor 2: share mean 0.1905, min 0.1205, max 0.2627
  unselected prefactor times 0.1: share 0.2690
  exponent lowered to 5: share 0.1792, sneak ratio 0.733
  wire drop, upper estimate for both selected lines: 8.05 mV = 0.54 % of V
  field: selected 1.50 MV/cm, unselected 0.30 MV/cm
  thermal voltage at 300 K: 25.85 mV; unselected voltage is 11.6 times larger
  cell capacitance 8.85 aF; initial capacitive share 0.00787
  settling time to 99 % of the steady share: 3.38 ns
verified
```
